# Hall number across a Lifshitz transition at weak and high field: a program that tests the result

```python
"""Hall number across a Lifshitz transition, anisotropic square lattice.

Band: eps = -2 tx cos(x) - 2 ty cos(y), x = kx*a, y = ky*a, tx > ty, spin 2.
delta = E - Ec, Ec = -2tx + 2ty: closed pocket for delta < 0, two open sheets
x = +-k(y) for delta > 0.  Energies in eV, densities in electrons per cell.
b = e B a^2 tau / hbar^2 (1/eV) measures the field.
Claims under test:
 weak field: nH = Kxx*Kyy/KH (Fermi-sea integrals); its slope in density is
   continuous at the transition, with a logarithmic cusp;
 high field: nH = n (closed), nH = (2/pi) <(k-K)^2>/(K-<k>) (open), where
   K is the y average and < > the time average; nH - n ~ 1/log(1/delta);
 finite field: singular part |delta|^p, p = 1/(b*lam), lam = 2 sqrt(tx ty).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

tx, ty = 0.10, 0.06
a_nm, tau_ps, B_tesla, T_kelvin = 0.4, 10.0, 30.0, 4.0
Ec = -2*tx + 2*ty
lam = 2*math.sqrt(tx*ty)
pi = math.pi


def open_sheet(delta):
    """Uniform points y and the sheet position k(y), for delta > 0."""
    N = max(2000, int(20/math.sqrt(delta)))
    y = 2*pi*np.arange(N)/N
    k = 2*np.arcsin(np.sqrt((delta + 4*ty*np.cos(y/2)**2)/(4*tx)))
    return y, k


def sea(delta):
    """Density and the Fermi-sea integrals Kxx, Kyy, KH."""
    if delta > 0:
        y, k = open_sheet(delta)
        w = 2*pi/len(y)
        cosy = np.cos(y)
    else:
        N = max(2000, int(20/math.sqrt(-delta)))
        th = 2*pi*np.arange(N)/N
        S2 = 1 + delta/(4*ty)
        S = math.sqrt(S2)
        c, s = np.cos(th), np.sin(th)
        k = 2*np.arcsin(math.sqrt(ty/tx)*S*c)
        w = (2*pi/N)*S*c/np.sqrt(c**2 - delta/(4*ty)*s**2)
        cosy = 1 - 2*S2*s**2
    parts = (k, 2*tx*np.sin(k), 2*ty*cosy*k, 4*tx*ty*cosy*np.sin(k))
    return [float(np.sum(w*f))/pi**2 for f in parts]


def weak(delta):
    n, Kxx, Kyy, KH = sea(delta)
    return Kxx*Kyy/KH


def strong(delta):
    if delta < 0:
        return sea(delta)[0]
    y, k = open_sheet(delta)
    K = k.mean()
    wt = 1/np.sin(k)
    wt = wt/wt.sum()
    return float(2/pi*np.sum(wt*(k - K)**2)/(K - np.sum(wt*k)))


def orbit(delta, N=1024):
    """Integrate the equation of motion; return period, copies, x(s), y(s)."""
    x0 = 2*math.asin(math.sqrt((delta + 4*ty)/(4*tx)))

    def rhs(s, q):
        return [-2*ty*math.sin(q[1]), 2*tx*math.sin(q[0])]

    if delta > 0:
        def stop(s, q):
            return q[1] - pi
    else:
        def stop(s, q):
            return q[0]
    stop.terminal = True
    sol = solve_ivp(rhs, (0, 1e4), [x0, 0.0], method="DOP853", rtol=1e-13,
                    atol=1e-15, events=stop, dense_output=True)
    s_end = sol.t_events[0][0]
    if delta > 0:
        period, copies = 2*s_end, 2
        x, y = sol.sol(np.linspace(0, s_end, N//2 + 1))
    else:
        period, copies = 4*s_end, 1
        x, y = sol.sol(np.linspace(0, s_end, N//4 + 1))
        x = np.concatenate([x, -x[:-1][::-1]])
        y = np.concatenate([y, y[:-1][::-1]])
    x = np.concatenate([x, x[1:-1][::-1]])
    y = np.concatenate([y, -y[1:-1][::-1]])
    return period, copies, x, y


def response(orb, b):
    """Conductivity tensor in units e^2 tau/hbar^2 (eV), any field b."""
    period, copies, x, y = orb
    N = len(x)
    c = np.fft.fft([2*tx*np.sin(x), 2*ty*np.sin(y)], axis=1)/N
    m = np.fft.fftfreq(N)*N
    prop = 1/(1 + 2j*pi*m*b/period)
    return copies*period/(2*pi**2)*np.real((np.conj(c)*prop) @ c.T)


def hall_from(S, b):
    return -b*np.linalg.det(S)/S[0, 1]


def hall(delta, b):
    return hall_from(response(orbit(delta), b), b)


def slope(func, delta, h=0.02):
    """Finite-difference d(func)/dn and density of states dn/dE."""
    d1, d2 = delta*(1 - h), delta*(1 + h)
    dn = sea(d2)[0] - sea(d1)[0]
    return (func(d2) - func(d1))/dn, dn/(d2 - d1)


# ---- density against a direct count of occupied k points
M = 1600
g1 = (np.arange(M) + 0.5)*2*pi/M
band = -2*tx*np.cos(g1)[:, None] - 2*ty*np.cos(g1)[None, :]
for d in (-0.03, 0.03):
    assert abs(2*np.mean(band < Ec + d) - sea(d)[0]) < 1e-3

# ---- both limits against integrated orbits
b_real = (const.e*B_tesla*(a_nm*1e-9)**2*tau_ps*1e-12/const.hbar**2)*const.e
deltas = [-0.1, -0.03, -0.01, -0.003, -0.001, 0.001, 0.003, 0.01, 0.03, 0.06]
rows = []
for d in deltas:
    orb = orbit(d)
    n = sea(d)[0]
    w0, s0 = weak(d), strong(d)
    assert abs(hall_from(response(orb, 1e-3), 1e-3)/w0 - 1) < 1e-5
    assert abs(hall_from(response(orb, 1e5), 1e5)/s0 - 1) < 1e-5
    if d > 0:
        assert s0 > n
    rows.append((d, n, w0, s0, hall_from(response(orb, b_real), b_real),
                 2*pi*b_real/orb[0]))

# ---- weak field: common slope limit and cusp at the transition
mid = [(p + q)/2 for p, q in zip(sea(1e-8), sea(-1e-8))]
n_c, Kxx_c, Kyy_c, KH_c = mid
weak_c = Kxx_c*Kyy_c/KH_c
slope_c = weak_c*(2*tx/Kxx_c - 2*ty/Kyy_c + 4*tx*ty/KH_c)
cusp = []
for sign in (-1, 1):
    s1, dos1 = slope(weak, sign*1e-6)
    s2, dos2 = slope(weak, sign*1e-8)
    r = (s1 - s2)/(1/dos1 - 1/dos2)
    limit = s2 - r/dos2
    assert abs(limit - slope_c) < 3e-3*max(1, abs(slope_c))
    cusp.append(r)
assert abs(cusp[0]/cusp[1] - 1) < 0.02 and abs(cusp[0]) > 0.01
curv = {}
for sign in (-1, 1):
    for d in (1e-4, 1e-6):
        ds = slope(weak, sign*2*d)[0] - slope(weak, sign*d)[0]
        curv[sign, d] = ds/(sea(sign*2*d)[0] - sea(sign*d)[0])
assert curv[1, 1e-6]*curv[-1, 1e-6] < 0
assert all(abs(curv[s, 1e-6]) > 10*abs(curv[s, 1e-4]) for s in (-1, 1))

# ---- high field, open side: logarithmic law


def k_sep(y):
    return 2*math.asin(math.sqrt(ty/tx)*math.cos(y/2))


K_c = quad(k_sep, 0, pi)[0]/pi
I_c = 2*quad(lambda y: k_sep(y)/(2*tx*math.sin(k_sep(y))), 0, pi)[0]
J_c = 2*quad(lambda y: k_sep(y)*(k_sep(y) - K_c)
             / (2*tx*math.sin(k_sep(y))), 0, pi)[0]
assert abs(2*K_c/pi - n_c) < 1e-6
delta0 = 64*tx*ty/(tx - ty)
delta1 = delta0*math.exp(-lam*I_c/K_c)
amp = 2/pi*J_c/K_c*lam


def log_law(d):
    return amp/math.log(delta1/d)


assert abs(orbit(1e-7)[0]*lam/math.log(delta0/1e-7) - 1) < 1e-5
assert abs((strong(1e-7) - sea(1e-7)[0])/log_law(1e-7) - 1) < 1e-3
strong_slopes = [slope(strong, d)[0] for d in (1e-3, 1e-4, 1e-5)]
assert strong_slopes[0] < strong_slopes[1] < strong_slopes[2]

# ---- finite field: power of the singular part, p = 0.4 expected
b_test = 1/(0.4*lam)
powers = []
for sign in (-1, 1):
    v = [hall(sign*d, b_test) for d in (1e-7, 1e-8, 1e-9)]
    powers.append(math.log10((v[0] - v[1])/(v[1] - v[2])))
    assert abs(powers[-1] - 0.4) < 0.03

# ---- size of some neglected effects
# Zeeman splitting is not included in any 30 T value here.  For g = 2 it is
# 3.5 meV at 30 T, more than the breakdown and thermal scales below, and it
# lowers nH at +1 meV from 0.821 to 0.729 per cell, which removes most of the
# steep rise near the saddle.
hbar_eVs = const.hbar/const.e
kT = const.k*T_kelvin/const.e
field_energy = B_tesla*(a_nm*1e-9)**2/hbar_eVs      # e B a^2/hbar, pure number
hw_s = field_energy*lam


def breakdown(d):
    return 1/(1 + math.exp(2*pi*abs(d)/hw_s))


dn_break = sea(hw_s/2)[0] - sea(-hw_s/2)[0]


def thermal_hall(mu, points):
    u = (np.arange(points) + 0.5)/points
    tensors = [response(orbit(mu + kT*math.log(q/(1 - q))), b_real) for q in u]
    return hall_from(np.mean(tensors, axis=0), b_real)


th = {mu: thermal_hall(mu, 40) for mu in (0.001, 0.003)}
th_half = thermal_hall(0.001, 20)
assert abs(th_half - th[0.001]) < 0.01
hw_c = 2*pi*field_energy/orbit(-0.01)[0]
X = 2*pi**2*kT/hw_c
landau = X/math.sinh(X)


def weak_uneven(delta, alpha):
    """Weak-field nH when the scattering rate is (1 - alpha cos y)/tau."""
    period, copies, x, y = orbit(delta)
    rate = 1 - alpha*np.cos(y)
    ux, uy = 2*tx*np.sin(x), 2*ty*np.sin(y)
    m = np.fft.fftfreq(len(x))*len(x)
    dA = np.real(np.fft.ifft(2j*pi*m/period*np.fft.fft(uy/rate)))
    f = copies*period/(2*pi**2)
    return (f*np.mean(ux**2/rate)*np.mean(uy**2/rate)
            / np.mean(ux/rate*dA))


assert abs(weak_uneven(-0.001, 0.0)/weak(-0.001) - 1) < 1e-6
n10, kx10, ky10, _ = sea(-0.01)
speed = math.sqrt((kx10 + ky10)/slope(weak, -0.01)[1])*a_nm*1e-9/hbar_eVs

# ---- output
print(f"tx, ty = {tx:.2f}, {ty:.2f} eV; a = {a_nm} nm; tau = {tau_ps} ps")
print(f"B = {B_tesla} T; T for thermal estimates = {T_kelvin} K")
print(f"saddle energy Ec = {Ec:.3f} eV; b = {b_real:.2f} 1/eV")
print(f"critical density n_c = {n_c:.5f} per cell"
      f" = {n_c/(a_nm*1e-7)**2:.3e} cm^-2")
print("delta meV | n | nH weak | nH high | nH 30 T (per cell) | wc*tau")
for d, n, w0, s0, f0, wct in rows:
    print(f"{1e3*d:7.1f} {n:9.5f} {w0:9.5f} {s0:9.5f} {f0:9.5f} {wct:7.2f}")
print(f"weak nH at n_c = {weak_c:.5f} per cell")
print(f"Kxx, Kyy at n_c = {Kxx_c:.6f}, {Kyy_c:.6f} eV; KH = {KH_c:.7f} eV^2")
print(f"weak slope dnH/dn, limit at n_c = {slope_c:.4f}")
for d in (1e-3, 1e-5, 1e-7):
    print(f"weak slope at delta = -/+ {1e3*d:.0e} meV:"
          f" {slope(weak, -d)[0]:.4f}, {slope(weak, d)[0]:.4f}")
print(f"cusp coefficient r, closed/open = {cusp[0]:.3f}, {cusp[1]:.3f} 1/eV")
print("weak curvature d2nH/dn2 at 1e-3 meV, closed/open ="
      f" {curv[-1, 1e-6]:.3e}, {curv[1, 1e-6]:.3e} cells")
print("high-field open slope dnH/dn at 1, 0.1, 0.01 meV = "
      + ", ".join(f"{s:.2f}" for s in strong_slopes))
print(f"K, I, J at n_c = {K_c:.5f}, {I_c:.4f} 1/eV, {J_c:.4f} 1/eV")
print(f"lam = {lam:.5f} eV; delta0 = {delta0:.3f} eV;"
      f" delta1 = {1e3*delta1:.3f} meV")
print(f"log-law amplitude = {amp:.5f} per cell")
for d in (1e-3, 1e-5, 1e-7):
    print(f"nH-n at {1e3*d:.0e} meV: full {strong(d)-sea(d)[0]:.5f},"
          f" log law {log_law(d):.5f} per cell")
print(f"power p, expected 0.4: closed {powers[0]:.4f}, open {powers[1]:.4f}")
print(f"ws*tau at 30 T = {b_real*lam:.2f}; p = {1/(b_real*lam):.4f}")
print(f"field at which ws*tau = 1: {B_tesla/(b_real*lam):.2f} T")
print(f"hbar*ws = {1e3*hw_s:.3f} meV; breakdown probability at 0.1, 1, 3 meV"
      f" = {breakdown(1e-4):.3f}, {breakdown(1e-3):.2e}, {breakdown(3e-3):.1e}")
print(f"density width of breakdown window = {dn_break:.5f} per cell")
print(f"kT = {1e3*kT:.3f} meV; hbar/tau = {1e3*hbar_eVs/tau_ps*1e12:.4f} meV")
for mu in (0.001, 0.003):
    print(f"nH 30 T at {1e3*mu:.0f} meV: 0 K {hall(mu, b_real):.5f},"
          f" 4 K {th[mu]:.5f} per cell")
print(f"shift of 4 K value, 20 to 40 energies = {th[0.001]-th_half:.5f}")
print(f"hbar*wc at -10 meV = {1e3*hw_c:.3f} meV;"
      f" Landau thermal factor = {landau:.4f}")
print("weak nH with rate (1-0.3 cos y)/tau at -1, +1 meV ="
      f" {weak_uneven(-0.001, 0.3):.5f}, {weak_uneven(0.001, 0.3):.5f}")
print(f"rms speed at -10 meV = {speed:.3e} m/s;"
      f" mean free path = {speed*tau_ps*1e-3:.1f} nm")
print("all good")
```

Output:

```
tx, ty = 0.10, 0.06 eV; a = 0.4 nm; tau = 10.0 ps
B = 30.0 T; T for thermal estimates = 4.0 K
saddle energy Ec = -0.080 eV; b = 110.79 1/eV
critical density n_c = 0.68326 per cell = 4.270e+14 cm^-2
delta meV | n | nH weak | nH high | nH 30 T (per cell) | wc*tau
 -100.0   0.33091   0.34302   0.33091   0.33092   12.71
  -30.0   0.55162   0.64477   0.55162   0.55172    9.54
  -10.0   0.63193   0.81842   0.63193   0.63226    7.90
   -3.0   0.66547   0.92161   0.66547   0.66612    6.69
   -1.0   0.67661   0.96426   0.67661   0.67760    5.88
    1.0   0.68991   1.02518   0.82116   0.82147   11.76
    3.0   0.70107   1.07762   0.89143   0.89166   13.34
   10.0   0.73485   1.25397   1.08013   1.08029   15.60
   30.0   0.81756   1.91943   1.71365   1.71379   18.17
   60.0   0.92876   5.09004   4.61764   4.61793   19.64
weak nH at n_c = 0.99381 per cell
Kxx, Kyy at n_c = 0.096238, 0.029335 eV; KH = 0.0028407 eV^2
weak slope dnH/dn, limit at n_c = 6.3963
weak slope at delta = -/+ 1e+00 meV: 4.1320, 4.6467
weak slope at delta = -/+ 1e-02 meV: 5.0461, 5.0563
weak slope at delta = -/+ 1e-04 meV: 5.3881, 5.3883
cusp coefficient r, closed/open = -12.148, -12.088 1/eV
weak curvature d2nH/dn2 at 1e-3 meV, closed/open = 5.115e+03, -5.004e+03 cells
high-field open slope dnH/dn at 1, 0.1, 0.01 meV = 7.36, 19.72, 79.23
K, I, J at n_c = 1.07327, 41.8442 1/eV, 4.6029 1/eV
lam = 0.15492 eV; delta0 = 9.600 eV; delta1 = 22.864 meV
log-law amplitude = 0.42297 per cell
nH-n at 1e+00 meV: full 0.13125, log law 0.13515 per cell
nH-n at 1e-02 meV: full 0.05466, log law 0.05468 per cell
nH-n at 1e-04 meV: full 0.03428, log law 0.03428 per cell
power p, expected 0.4: closed 0.3972, open 0.4030
ws*tau at 30 T = 17.16; p = 0.0583
field at which ws*tau = 1: 1.75 T
hbar*ws = 1.130 meV; breakdown probability at 0.1, 1, 3 meV = 0.364, 3.83e-03, 5.7e-08
density width of breakdown window = 0.00794 per cell
kT = 0.345 meV; hbar/tau = 0.0658 meV
nH 30 T at 1 meV: 0 K 0.82147, 4 K 0.80236 per cell
nH 30 T at 3 meV: 0 K 0.89166, 4 K 0.89019 per cell
shift of 4 K value, 20 to 40 energies = -0.00014
hbar*wc at -10 meV = 0.520 meV; Landau thermal factor = 0.0001
weak nH with rate (1-0.3 cos y)/tau at -1, +1 meV = 0.66924, 0.68365
rms speed at -10 meV = 1.001e+05 m/s; mean free path = 1001.3 nm
all good
```
